Reading a deep acceptor from an admittance step: indium in boron-doped silicon

The measurement

An n⁺–p silicon diode contains boron and indium in its p layer. Boron supplies the shallow acceptor density N, and indium supplies a deep acceptor density N_T. Capacitance and conductance are recorded against frequency at fixed reverse bias V_R. The capacitance C falls in one step from a low-frequency plateau C_lf to a high-frequency plateau C_hf, and G/ω has a peak at frequency f_p. The task is to find N_T, the hole emission rate e_p and the energy of the indium level.

The readings below were made for this exercise and rounded as data are. The junction area is A = 1.00 mm².

At 120 K:
V_R = 1 V: C_lf = 84.5 pF, C_hf = 78.8 pF
V_R = 2 V: C_lf = 68.9 pF, C_hf = 65.0 pF
V_R = 4 V: C_lf = 53.3 pF, C_hf = 50.9 pF

At V_R = 2 V:
110 K: C_lf = 68.8 pF, C_hf = 64.8 pF, f_p = 220 Hz
120 K: plateaus as above, f_p = 1060 Hz, peak height of G/ω = 1.9 pF
130 K: C_lf = 68.9 pF, C_hf = 65.3 pF, f_p = 4100 Hz

A Hall measurement on the neutral p layer at 120 K, corrected for the Hall factor, gives a hole density of 1.20 × 10¹⁵ cm⁻³.

The standard uncertainties are 0.05 pF for each capacitance and for the peak height, 0.5 percent for the area, 2 percent for the hole density, 3 percent for each peak frequency and 0.2 K for each temperature. All these errors are independent.

Premises

Both dopings are uniform, and the n⁺ side takes up no voltage. The depletion edge at depth W is sharp. Boron is fully ionised. Holes in the neutral layer follow every frequency used, and the readings are free of leakage and series resistance. Indium exchanges holes with the valence band and no electrons with the conduction band. The static dielectric constant is 11.7 (300 K, compiled by the Ioffe Institute); it is assumed free of error and the same at all temperatures here. The permittivity is ε = 11.7 ε₀.

Depth x is counted from the junction into the p layer. Charge densities are given as magnitudes, since all depletion charge here is negative. The time factor is exp(iωt), so the admittance is Y = G + iωC.

Step 1: the static charge

In the neutral layer the deep acceptors hold a hole and are neutral. Towards the junction the bands bend down, and at depth x_t half of the deep acceptors are ionised. The abrupt-crossing model treats all of them as ionised for x < x_t and as neutral for x > x_t.

Let λ = W − x_t. Between x_t and W the charge density is qN, so the bending at the crossing, as an energy, is

Δ = q²Nλ²/(2ε).   (1)

The dopings and the temperature fix Δ, so λ does not change with bias. The total bending, as a voltage, is

V_R + V_bi = (q/2ε)[N W² + N_T (W − λ)²],   (2)

where V_bi is the built-in voltage. The charge per area is q[N W + N_T (W − λ)].

Step 2: the feedback

A small voltage δV moves the depletion edge by δW and the crossing by δx_t. Varying the total bending gives

(ε/q) δV = N W δW + N_T x_t δx_t.   (3)

The bending at a given depth, counted from the neutral layer, depends on the charge between that depth and W. There is no ionised indium beyond x_t, so the equilibrium place of the crossing is W − λ. The crossing relaxes towards it:

τ₀ d(δx_t)/dt = δW − δx_t.   (4)

The rate 1/τ₀ follows from the occupation. If h is the fraction of deep acceptors holding a hole, p the local hole density and c the capture coefficient, then dh/dt = c p (1 − h) − e_p h. At fixed p this relaxes at the rate c p + e_p. At the crossing h = 1/2, hence c p = e_p and 1/τ₀ = 2e_p. The model gives this one rate to all the deep acceptors that respond.

Now eliminate δW between (3) and (4). At fixed voltage, a growing δx_t pulls the depletion edge back by N_T x_t δx_t/(N W). This feedback raises the relaxation rate to

1/τ = (1/τ₀)[1 + N_T (W − λ)/(N W)].   (5)

The charge response q(N δW + N_T δx_t), divided by δV and multiplied by A, is the complex capacitance

C* = C_hf + ΔC/(1 + iωτ), with C_hf = εA/W,   (6)

ΔC/C_hf = N_T λ/[N W + N_T (W − λ)].   (7)

Since Y = iωC*, the measured quantities are

C = C_hf + ΔC/(1 + ω²τ²),
G/ω = ΔC ωτ/(1 + ω²τ²).   (8)

The peak of G/ω lies at ωτ = 1 and has the height ΔC/2. The low-frequency plateau is C_lf = C_hf + ΔC.

Step 3: turn the formulas round

Write S = N + N_T. From (6) and (7),

s ≡ εA(1/C_hf − 1/C_lf) = N_T λ/S.   (9)

The length s is independent of bias. With εA/C_lf = W − s, equation (2) becomes

V_R + V_bi = (q/2ε)[S (εA/C_lf)² + N N_T λ²/S].   (10)

A plot of 1/C_lf² against V_R is therefore a straight line of slope 2/(qεA²S), which gives the sum of both acceptor densities. Equation (5) also simplifies:

1/τ = 2e_p (S/N)(C_hf/C_lf).   (11)

Equations (9) to (11) show what one temperature can tell. The admittance data fix S, s, the product e_p S/N and one voltage offset. Any N between 0 and S that keeps λ = sS/(S − N) below W at every bias used fits them equally well if N_T, λ, e_p and V_bi are adjusted to match. More bias points do not lift this ambiguity. The Hall reading does, because with neutral indium in the bulk the hole density equals N.

Step 4: the densities and the crossing

The C_lf readings at 1 V and 4 V give S = 1.71 × 10¹⁵ cm⁻³. The reading at 2 V lies on the line through them within its own error.

The two plateaus at 2 V give s = 90.2 nm. The other biases give 88.7 nm and 91.6 nm. Each differs from the 2 V value by less than the combined reading error, as a bias-independent s requires.

Then

N_T = S − N = 5.06 × 10¹⁴ cm⁻³,
λ = sS/N_T = 304 nm,
Δ = 85.9 meV from (1).

Two premises can be checked at once. At 2 V the depletion width is W = 1590 nm, so the crossing lies inside the depletion layer. In the bulk the hole density exceeds that at the crossing by the Boltzmann factor exp(Δ/k_BT). The ionised fraction of indium there is 1/[1 + exp(Δ/k_BT)] = 2.5 × 10⁻⁴, which supports equating the hole density with N.

The peak height is a further test. Half the capacitance step at 2 V is 1.95 pF, which agrees with the reading of 1.9 pF within the combined error.

Step 5: the emission rate and the level

At the peak 1/τ = 2πf_p, so (11) gives

e_p = π f_p (N/S)(C_lf/C_hf).   (12)

At 120 K this is e_p = 2480 s⁻¹. The bracket in (5) equals 1.34. Taking e_p = πf_p, without feedback, would overstate the emission rate by this factor.

For the energy, take a parabolic, nondegenerate valence band, a capture cross-section and degeneracy factor independent of temperature, and a fixed distance E_T − E_v. Detailed balance then gives e_p ∝ T² exp[−(E_T − E_v)/k_BT]. Let g = f_p C_lf/C_hf. The factor N/S in (12) is the same at all temperatures and cancels, so the outer temperatures T₁ = 110 K and T₃ = 130 K give

E_T − E_v = ln[g₃T₁²/(g₁T₃²)] / B, with B = 1/(k_BT₁) − 1/(k_BT₃).   (13)

The result is E_T − E_v = 0.159 eV. The value of g at 120 K agrees with the curve through the outer two within the error of a single peak frequency.

Step 6: how errors carry through

Let u(X) be the standard uncertainty of X and r(X) = u(X)/X its relative value. To first order, independent contributions add in squares.

Densities. By (10), S varies as 1/A², so the area contributes 2r(A). The capacitances contribute

r_C(S) = 2u(C) √(C₁⁻⁶ + C₃⁻⁶)/(C₃⁻² − C₁⁻²),

where C₁ and C₃ are the C_lf readings at the lowest and highest bias. Here r_C(S) = 0.32 percent. Because N_T is a difference,

u(N_T)² = S²[4r(A)² + r_C(S)²] + N² r(N)².

This gives u(N_T) = 3.0 × 10¹³ cm⁻³, or 5.9 percent of N_T.

Bending at the crossing. Inserting λ into (1) gives Δ = q²N s²S²/[2ε(S − N)²]. With ρ = N/N_T, its logarithmic derivatives are 2 for s, −2ρ for S and 1 + 2ρ for N. The area enters both s ∝ A and S ∝ 1/A², and ε is held fixed, so the area's total factor is 2 + 4ρ. The readings behind s and S belong to different biases and are independent. The contributions to r(Δ) are:

hole density, (1 + 2ρ) r(N): 11 percent
area, (2 + 4ρ) r(A): 5.7 percent
plateaus in s, 2r_C(s): 3.6 percent
slope, 2ρ r_C(S): 1.5 percent

Here r_C(s) = u(C) √(C_hf⁻⁴ + C_lf⁻⁴)/(C_hf⁻¹ − C_lf⁻¹) at 2 V. The sum in squares gives u(Δ) = 12 meV. The Hall reading contributes most, so a better hole density improves Δ more than an equal relative improvement in any other contribution. The factors for N, A and S show the same weakness: a small N_T makes ρ large and magnifies the errors in these three quantities.

Emission rate. Write E for E_T − E_v. Equation (12) is a product, and by e_p ∝ T² exp(−E/k_BT) an error u(T) at T₂ = 120 K changes the rate by the relative amount [E/(k_BT₂²) + 2/T₂] u(T). Hence

r(e_p)² = r(f_p)² + r(N)² + 4r(A)² + r_C(S)² + r(C_lf)² + r(C_hf)² + [E/(k_BT₂²) + 2/T₂]² u(T)².

This gives u(e_p) = 120 s⁻¹.

Level energy. Differentiating (13) gives

u(E)² = {r(g₁)² + r(g₃)² + [E/(k_BT₁²) + 2/T₁]² u(T)² + [E/(k_BT₃²) + 2/T₃]² u(T)²}/B²,

with r(g)² = r(f_p)² + r(C_lf)² + r(C_hf)². Hence u(E) = 3.7 meV. Neither the area nor the hole density enters.

Result

The indium density is N_T = 5.06 × 10¹⁴ cm⁻³, with a standard uncertainty of 3.0 × 10¹³ cm⁻³. At 120 K the indium emits holes at e_p = 2480 s⁻¹, with a standard uncertainty of 120 s⁻¹. Under the stated premises, the level lies 0.159 eV above the valence band edge, with a standard uncertainty of 0.0037 eV.